Shear strain as a Rashba-form spin splitting in a zincblende well

**Problem**

A zincblende film with cubic axes x, y, z contains a (001) quantum well of width L. The film carries a pure shear ε = ε_xy, where ε_xy is the tensor component, half the engineering shear. Without strain, the lowest conduction subband has the linear Dresselhaus spin term

H_D = −γκ(σ_x k_x − σ_y k_y), κ = ⟨k_z²⟩.

Here k is the wavevector, the σ_i are Pauli matrices and γ is the bulk Dresselhaus coefficient. Show that the shear adds a term of Rashba form, σ_x k_y − σ_y k_x. Find the shear at which its strength equals that of H_D, and the spin component that is then conserved. Evaluate the result for a 15 nm well of zincblende GaN.

The well is taken as symmetric and flat, with hard walls and no other source of Rashba splitting. Diagonal strains are zero; a difference between ε_zz and equal in-plane strains would change the coefficient in H_D.

**A tempting solution**

Shear deforms the lattice, so a wavevector referred to the deformed axes is, to first order,

k_x → k_x − εk_y, k_y → k_y − εk_x.

Put this into H_D:

H = −γκ[σ_x(k_x − εk_y) − σ_y(k_y − εk_x)]
= −γκ(σ_x k_x − σ_y k_y) + γκε(σ_x k_y − σ_y k_x).

The new term has the required form. Its coefficient equals γκ when ε = 1, a shear of 100 %, so the match appears to be out of reach.

**Where it fails**

The substitution changes the geometry but keeps the unstrained crystal's matrix elements. The conduction edge is an s-like state S, and the valence edge consists of p-like states X, Y, Z. In the unstrained crystal S and Z do not mix at k = 0. Shear changes the crystal potential itself, and the change has the symmetry of the product xy. In a zincblende crystal xy transforms as z, so this potential does mix S with Z, even at k = 0. The substitution cannot produce that mixing. It also makes the strain term proportional to κ, so that it would vanish in a wide well, whereas the true term survives in bulk.

**What symmetry allows**

To first order in k and ε, the candidates are the nine products σ_i k_j, each multiplied by ε_xy. Three operations of the zincblende point group T_d reduce them to one. Spin is an axial vector, so it gains an extra minus sign under improper operations.

1. Rotation by π about z reverses k_x, k_y, σ_x and σ_y and leaves ε_xy unchanged. It removes products with one z index, leaving σ_x k_x, σ_x k_y, σ_y k_x, σ_y k_y and σ_z k_z.

2. The mirror x ↔ y leaves ε_xy unchanged. It takes (k_x, k_y, k_z) to (k_y, k_x, k_z) and (σ_x, σ_y, σ_z) to (−σ_y, −σ_x, −σ_z). Two combinations survive: σ_x k_x − σ_y k_y and σ_x k_y − σ_y k_x.

3. The improper fourfold operation (x, y, z) → (y, −x, −z) reverses ε_xy. It takes (σ_x, σ_y) to (−σ_y, σ_x). The first combination is unchanged, so its product with ε_xy changes sign and is forbidden. The second is reversed, so its product with ε_xy is invariant.

The strain term is therefore

H_ε = α(σ_x k_y − σ_y k_x), α = C3 ε/2,

which defines the material coefficient C3. The name "Rashba form" refers to the operator; the cause here is strain, not an electric field. An explicit average over all 24 operations, with every strain component included, confirms that just one invariant contains ε_xy.

**The size of the term**

Symmetry does not give C3. An eight-band model does, and it gives γ by the same route. Let the coupling of S to the three p states be v_j = ⟨S|H|j⟩ = iPk_j + w_j, with

w_x = Bk_yk_z, w_y = Bk_zk_x, w_z = Bk_xk_y + C2 ε.

P is the usual momentum coupling. B represents the lack of inversion symmetry, acting through more distant bands, and C2 is the interband deformation potential. With real orbitals, time reversal makes P, B and C2 real.

Put the conduction edge at zero energy. The p states split into J = 3/2 at −E_g and J = 1/2 at −E_g − Δ. If ψ is the S part of a state and φ its p part, the p rows of the Schrödinger equation read

(E − H_v)φ = v†ψ.

Solving for φ and inserting it in the S row adds v(E − H_v)⁻¹v† to the conduction Hamiltonian. Near the band edge E may be set to zero.

The inverse follows from projectors. The operator L·σ equals 1 for J = 3/2 and −2 for J = 1/2, so the projectors are (2 + L·σ)/3 and (1 − L·σ)/3. Hence

(−H_v)⁻¹ = (2 + L·σ)/(3E_g) + (1 − L·σ)/[3(E_g + Δ)].

The part containing spin is

(1/3)[1/E_g − 1/(E_g + Δ)] L·σ = Δ/[3E_g(E_g + Δ)] L·σ.

In the basis X, Y, Z the matrices are (L_k)_ij = −iε_kij, where ε_kij is the antisymmetric symbol. Therefore

Σ_ij v_i (L_k)_ij v_j* = −i(v × v*)_k.

With v = iPk + w and real w,

v × v* = (iPk + w) × (−iPk + w) = iP k × w − iP w × k = 2iP k × w,

because k × k and w × w vanish and w × k = −k × w. Multiplication by −i gives 2P k × w. The spin Hamiltonian is

H_s = λ σ·(k × w), λ = 2PΔ/[3E_g(E_g + Δ)].

The components of the cross product are

(k × w)_x = k_yw_z − k_zw_y = Bk_x(k_y² − k_z²) + C2 εk_y,
(k × w)_y = k_zw_x − k_xw_z = Bk_y(k_z² − k_x²) − C2 εk_x,
(k × w)_z = k_xw_y − k_yw_x = Bk_z(k_x² − k_y²).

The B terms are the bulk Dresselhaus Hamiltonian with γ = λB. The C2 terms have the form found by symmetry, with

α = λC2 ε, C3 = 2λC2.

Within this model both effects vanish with Δ, because λ does. Spin-orbit coupling in more distant bands, left out here, can add to both γ and C3. It matters most where Δ is small, as in GaN.

**The match and the conserved spin**

For the lowest subband, replace k_z by its average, which is zero, and k_z² by κ. Hard walls give a sine wave with κ = (π/L)². Drop terms cubic in the in-plane wavevector for now. Then H_s = b_xσ_x + b_yσ_y, with

b_x = αk_y − γκk_x, b_y = γκk_y − αk_x.

One spin component is conserved at every k if b keeps to a fixed line. The linear map from (k_x, k_y) to (b_x, b_y) must then have zero determinant:

(−γκ)(γκ) − (α)(−α) = α² − γ²κ² = 0.

So |α| = |γ|κ is both necessary and sufficient when the two terms are present. The required shear is

|ε*| = 2|γ|κ/|C3| = |B/C2| κ.

The second expression belongs to the eight-band model. At fixed B and C2, the momentum coupling, the gap and Δ cancel, because both terms use the same route through the valence band. They still set the size of the splitting.

The sign of the shear selects the conserved component. For α = γκ,

H_s = α(σ_x k_y − σ_y k_x − σ_x k_x + σ_y k_y) = −α(k_x − k_y)(σ_x + σ_y),

and (σ_x + σ_y)/√2, the spin along [110], is conserved. For α = −γκ,

H_s = α(σ_x k_y − σ_y k_x + σ_x k_x − σ_y k_y) = α(k_x + k_y)(σ_x − σ_y),

and the spin along [1-10] is conserved. Within this two-component model, scattering from a spin-independent potential does not alter this, since such a potential commutes with every σ_i. A potential that acts equally on all eight bands gains weak spin-dependent parts when folded into the conduction band, and these can flip the conserved spin. For a potential uniform across the well the spin-flipping part is along z. In the GaN example below it is about 4×10⁻⁶ of the spin-independent part when an electron at the Fermi level turns through a right angle. A point scatterer away from the centre plane adds an in-plane part that can lie perpendicular to the conserved axis; a quarter of the width from the centre it is about 8×10⁻⁶ for a turn from x to y.

Take α = γκ > 0 and define q = (k_x − k_y)/√2. Since σ_x + σ_y has eigenvalues √2 s with s = ±1,

E_s = ħ²k²/(2m) − 2sαq.

The splitting is 4α|q|. It is largest for k along [1-10] and zero for k along [110]. Completing the square in q puts the two minima at q = 2sαm/ħ². The branches are thus the same parabola displaced by Q = 4mα/ħ². A spin perpendicular to the conserved axis turns once when the electron moves along [1-10] by the distance

ℓ = 2π/Q = πħ²/(2mα).

**Numbers for zincblende GaN**

Rough typical inputs are E_g = 3.3 eV, Δ = 17 meV, P = 0.80 eV nm and γ = 3.0×10⁻⁴ eV nm³. The value C2 = 3 eV is assumed. First,

λ = 2 × 0.80 × 0.017/(3 × 3.3 × 3.317) = 8.28×10⁻⁴ nm,
B = γ/λ = 0.362 eV nm²,
C3 = 2 × 8.28×10⁻⁴ × 3 = 4.97×10⁻³ eV nm.

For L = 15 nm, κ = (π/15)² = 0.0439 nm⁻², and

|ε*| = 0.362 × 0.0439/3 = 0.0053 = 0.53 %.

The tempting solution was wrong by the factor 1/0.0053, about 190. With γ and the other inputs held fixed, ε* varies as 1/(C2 L²), so C2 = 2 eV would give 0.79 %. The uncertainty of C2 passes straight into the result, as does that of γ, to which ε* is proportional at fixed C3. So does the neglect of distant-band spin-orbit coupling in C3: since Δ is only 17 meV, the neglected part could be comparable with the part kept. The value 0.53 % is therefore a model estimate of scale, not a prediction for GaN. If γ and C3 are known from measurement or a fuller calculation, they should be used directly in |ε*| = 2|γ|κ/|C3|.

The folding was tested by diagonalizing the 8×8 matrix and locating the shear at which one in-plane component of b vanishes. This gives 0.5291 % and −0.5300 %, against ±0.5296 % from the formula. The small difference is the cubic term. The search used k = 0.01 nm⁻¹ at 0.44 rad from x. There the cubic term displaces the root in α by −γk_xk_y for either sign of shear, which is k_xk_y/κ = 0.09 % of γκ. At half the matching shear, the ratio of the root-mean-square fields along [1-10] and [110] is 0.333, as expected from (γκ − α)/(γκ + α) = 1/3. These tests concern the algebra of the model, not the values of B and C2. The model also omits the geometric effect behind the tempting solution, which is real but of relative order ε: replacing (k_x, k_y) by (k_x − εk_y, k_y − εk_x) in the P terms moves the match by about 0.5 % of its value.

The matched coefficient is α = γκ = 1.32×10⁻⁵ eV nm. For 3×10¹¹ electrons/cm², k_F = √(2πn) = 0.137 nm⁻¹, and the largest splitting in the linear model is

4αk_F = 4 × 1.32×10⁻⁵ × 0.137 eV = 7.2 μeV.

The spin-independent part of the same folding gives the mass:

m₀/m = 1 + (2m₀P²/3ħ²)[2/E_g + 1/(E_g + Δ)],

so m = 0.164 m₀ and ħ²/m = 0.463 eV nm². In the linear model the spin period is

ℓ = π × 0.463/(2 × 1.32×10⁻⁵) nm ≈ 55 μm.

At k_F along [1-10], the cubic term treated below lowers the splitting to about 6.4 μeV and lengthens the period to about 62 μm. These numbers reflect the weak spin-orbit coupling of GaN. At 4 K the thermal energy, 0.34 meV, far exceeds the splitting. That does not spoil the conservation law, which concerns the direction of b and not whether the two levels are resolved.

**The cubic term**

Restoring the cubic terms adds γk_xk_y² to b_x and −γk_x²k_y to b_y. Let θ be the angle of k from x. Using

cosθ sin²θ = (cosθ − cos3θ)/4, cos²θ sinθ = (sinθ + sin3θ)/4,

the Dresselhaus field becomes

b_x = −γk(κ − k²/4) cosθ − (γk³/4) cos3θ,
b_y = γk(κ − k²/4) sinθ − (γk³/4) sin3θ.

The first harmonic has its old form with κ reduced by k²/4. At k_F this is a reduction of 10.7 %, and matching the first harmonic there needs 0.47 % shear. The third harmonic has constant length and a direction that turns with θ. The shear term has no third harmonic, so it cannot cancel this part, and the conservation law is approximate. The third harmonic is k_F²/(8κ) = 5 % of the largest matched field, 2γκk_F.

The law therefore needs k² ≪ 4κ for the occupied states. A wider well needs less shear but meets this condition less well at fixed density. Temperature acts similarly: for a nondegenerate gas at 300 K, ⟨k²⟩ = 2mk_BT/ħ² makes ⟨k²⟩/(4κ) equal to 64 % in the lowest subband. About a quarter of the electrons in the hard-wall well, or a third with barriers of 0.3 eV, would also occupy higher subbands, where κ is larger and the match fails. The linear one-subband model is then no longer a useful guide.

**Finite barriers and valence-band shear**

With barriers of 0.3 eV, and the same mass, strain and spin coefficients on both sides, the wavefunction spreads and κ falls by 28 %. The matching shear drops from 0.53 % to 0.38 %. Including the cubic reduction at k_F as well gives

κ − k_F²/4 = 0.0314 − 0.0047 = 0.0267 nm⁻²,

and a shear of 0.32 %. The hard-wall result is thus too high by more than half of this corrected value.

Shear also couples X to Y, with strength √3 dε. For d = −3.7 eV this is 34 meV in magnitude, twice Δ, yet the computed match moves by less than 0.01 %. The reason appears at the first order at which this coupling meets the spin-orbit term. If N is the matrix that exchanges X and Y and annihilates Z, then

L_xN + NL_x = −L_y, L_yN + NL_y = −L_x, L_zN + NL_z = 0.

The correction adds to (b_x, b_y) a multiple of (b_y, b_x). A field along [110] or [1-10] is rescaled but keeps its line, so the match survives.

**What a real film must satisfy**

Zincblende GaN is a metastable form grown as thin films; the stable form is wurtzite. A shear of 0.53 % means strains of +0.53 % along [110] and −0.53 % along [1-10], so a uniform film strained to match its substrate, without external load, needs a substrate or buffer that is anisotropic in the plane. A load along [110], or relaxation across a narrow stripe of a mismatched film, would also produce shear, but with diagonal strains of similar size. With C44 of about 150 GPa the shear stress 2C44 ε is about 1.6 GPa. To estimate the thickness h at which misfit dislocations become favourable, equate the driving force on a 60° dislocation in an isotropic film to its line tension:

2Gεbh cos60° = Gb²(1 − ν/4)[ln(h/b) + 1]/[4π(1 − ν)].

G is the shear modulus and cancels. With Burgers vector b = 0.32 nm and Poisson ratio ν = 0.3, h is about 36 nm. GaN is not elastically isotropic, however. The stress here is set by C44, while the line tension also involves softer shears, so the modulus no longer cancels. With C11, C12 and C44 of about 293, 159 and 155 GPa, the same balance gives about 23 nm. The well uses 15 nm of this, leaving only about 8 nm for barriers under the same shear.

The assumption most seriously at risk is the flat well. Zincblende crystals are piezoelectric, and this same shear produces a polarization 2e₁₄ε along z. For e₁₄ = 0.6 C/m² and relative permittivity 9.5, both rough values, the unscreened field is

F = 2e₁₄ε/(ε₀ε_r) = 0.76 MV/cm,

where ε₀ is the vacuum permittivity. The potential drop across the well is 1.1 eV, against a spacing of 30 meV between the lowest two subbands. Within hard walls this field raises κ by a factor of 8.4. At that fixed field, the change in κ alone would raise the matching shear by the same factor.

The field also makes a Rashba term of its own. If the potential energy eFz shifts all bands together, the factor multiplying L·σ becomes a function g(z) that does not commute with k_z. Since k_y g k_z − k_z g k_y = ik_y g′, the earlier factor −i gives a term P²g′(σ_x k_y − σ_y k_x), with

P²g′ = (P²eF/3)[1/E_g² − 1/(E_g + Δ)²].

This is 1.15 times α in the unscreened field. It is an estimate of size, since the well interfaces contribute too.

The 0.53 % result therefore requires the piezoelectric field to be cancelled, by charges at the film's surfaces or by a gate. With barriers of 0.3 eV a residual uniform field of 0.016 MV/cm changes κ by 10 %. Within hard walls this takes 0.021 MV/cm, 3 % of the unscreened field; its own Rashba term is then 3 % of α. The electron sheet makes a field of its own. With the compensating charge split equally between the two sides it is 0.029 MV/cm at each well edge, but it changes sign at the centre and alters κ by only about 1 % with hard walls and 2 % with barriers of 0.3 eV. With the compensating charge on one side the same sheet raises κ by 14 % and 17 % respectively, so a quantitative design needs the potential computed together with the charge and its placement.

Finally, the electrons must be mobile enough for k to be a useful label. The condition k_F l > 1, with l the mean free path, requires a mobility above e/(ħk_F²), about 810 cm²/Vs at this density. The remaining values are in the numerical output.

Values computed for the example and the checks

```
Td operations; invariants; with eps_xy: 24; 2; 1
Gap: 3.30 eV
Spin-orbit splitting: 17.0 meV
Kane coupling P: 0.80 eV nm
Dresselhaus gamma: 3.00e-04 eV nm^3
Assumed C2: 3.00 eV
Well width: 15.0 nm
Electron density: 3.0e+11 cm^-2
Folding length lambda: 8.283e-04 nm
Coupling B: 0.362 eV nm^2
Strain coefficient C3: 4.970e-03 eV nm
Effective mass: 0.164 m0
Hard-wall <kz^2>: 0.04386 nm^-2
Matching shear, formula: 0.5296 %
Matching shear, 8-band, positive: 0.5291 %
Matching shear, 8-band, negative: -0.5300 %
Matched coefficient alpha: 1.316e-05 eV nm
Transverse/longitudinal field at match: 0.00040
Same ratio at half the shear: 0.3331
Fermi wavevector: 0.1373 nm^-1
Linear-model splitting 4 alpha kF: 7.23 ueV
Spin-helix period: 55.3 um
Cubic term kF^2/(4<kz^2>): 10.7 %
Shear matched to first harmonic at kF: 0.4727 %
Cubic term, thermal k^2 at 300 K: 64 %
Barrier height: 0.30 eV
Matching shear with finite barrier: 0.3787 %
Valence deformation potential d: -3.70 eV
Shift of match by valence shear: -0.00 %
In-plane mass anisotropy: 0.22 %
Temperature: 4.0 K
Fermi energy: 4.37 meV
Thermal energy: 0.345 meV
Subband spacing E2-E1: 30.5 meV
Mobility for kF*l = 1: 806 cm2/Vs
C44: 155 GPa
Shear stress at match: 1.64 GPa
Lattice constant; Poisson ratio: 0.45 nm; 0.30
Critical thickness, isotropic estimate: 36 nm
Piezoelectric e14: 0.60 C/m^2
Relative permittivity: 9.5
Unscreened piezoelectric field: 0.756 MV/cm
Unscreened potential drop over well: 1.13 eV
<kz^2> ratio in unscreened field: 8.42
Field-induced Rashba/alpha, unscreened: 1.15
Residual field changing <kz^2> by 10%: 0.0212 MV/cm
Field-induced Rashba/alpha at that field: 0.0322
Electron-sheet field at well edge: 0.0286 MV/cm
```
